# Hydrogen–deuterium jump-rate ratio in classical harmonic transition-state theory

A hydrogen atom in an oxide film jumps from one site to another, and the jump is repeated with deuterium. The potential energy surface is set by the electrons and is taken to be the same for both isotopes. How much faster is hydrogen if the nuclei move classically and every crossing of the barrier counts as a completed jump, as in transition-state theory?

**Setting.** The vector $R$ holds the $N$ coordinates of all moving atoms, and $M$ is the diagonal matrix of their masses. The potential $V$ has a minimum $R_0$ and a saddle $R_s$, with energy difference $\Delta E$. The matrices of second derivatives there are $K_0$, which is positive definite, and $K_s$, which has one negative eigenvalue and no zero eigenvalue. The surrounding lattice is held fixed, so there is no free translation. Near each point $V$ is replaced by its quadratic expansion. The masses are $m_H$ and $m_D$, with $r=m_D/m_H$; $k_B$ is Boltzmann's constant and $T$ the temperature.

## (a) The rate through a dividing plane

*Take the plane $n\cdot(R-R_s)=0$ as the boundary between the two sites. Find the equilibrium one-way flux through it per system in the initial well.*

**Solution.** The velocity $n\cdot\dot R$ is Gaussian with variance $s^2=k_BT\,n\cdot M^{-1}n$, because each component has variance $k_BT/m_i$. Its mean forward part is

$$\int_0^\infty \frac{v\,e^{-v^2/2s^2}}{\sqrt{2\pi}\,s}\,dv=\frac{s}{\sqrt{2\pi}}=\sqrt{\frac{k_BT\;n\cdot M^{-1}n}{2\pi}} .$$

With energies measured from the minimum, the initial well contributes

$$Z_0=\frac{(2\pi k_BT)^{N/2}}{\sqrt{\det K_0}} .$$

The plane contributes $e^{-\Delta E/k_BT}I$, where

$$I=\int dX\,\delta(n\cdot X)\,e^{-X\cdot K_sX/2k_BT}.$$

To evaluate $I$, put $a=K_s^{-1}n$ and assume $n\cdot a<0$. Any $X$ can be written $X=ta+X'$ with $n\cdot X'=0$. The cross term vanishes because $a\cdot K_sX'=n\cdot X'=0$, so

$$X\cdot K_sX=t^2\,(n\cdot a)+X'\cdot K_sX'.$$

The single negative direction is used up by $t$; the form is therefore positive within the plane, and the integral converges.

Let $K_p$ be the matrix of $K_s$ in an orthonormal basis of the plane. The basis formed by $a$ and these vectors has determinant $\pm\,n\cdot a/|n|$, the component of $a$ along the normal. Comparing determinants,

$$\det K_s\,\frac{(n\cdot a)^2}{|n|^2}=(n\cdot a)\det K_p
\;\Rightarrow\;
\det K_p=\frac{|\det K_s|\,(-n\cdot K_s^{-1}n)}{|n|^2}.$$

The delta function supplies $1/|n|$, which cancels the $|n|$ from $\sqrt{\det K_p}$:

$$I=\frac{(2\pi k_BT)^{(N-1)/2}}{\sqrt{|\det K_s|\,(-n\cdot K_s^{-1}n)}} .$$

Multiplying the mean velocity by $e^{-\Delta E/k_BT}I/Z_0$, the powers of $k_BT$ cancel:

$$k(n)=\frac{1}{2\pi}\sqrt{\frac{\det K_0}{|\det K_s|}}\,\sqrt{g(n)}\;e^{-\Delta E/k_BT},\qquad g(n)=\frac{n\cdot M^{-1}n}{-\,n\cdot K_s^{-1}n}.$$

Mass enters through $g$ alone.

## (b) The best plane and the isotope ratio

*Every trajectory that passes from one site to the other crosses the plane forward at least once, so the flux can overcount but not undercount. Find the plane with the smallest flux, and the resulting ratio $k_H/k_D$.*

**Solution.** The normal modes at the saddle obey $K_su_i=\lambda_iMu_i$ with $u_i\cdot Mu_j=\delta_{ij}$. One eigenvalue is negative, $\lambda_1=-\omega^2$; the imaginary frequency is $i\omega$, with $\omega>0$. Expand $n=\sum_ic_iMu_i$. Since $K_s^{-1}Mu_i=u_i/\lambda_i$,

$$g(n)=\frac{\sum_ic_i^2}{c_1^2/\omega^2-\sum_{i>1}c_i^2/\lambda_i}\;\ge\;\frac{c_1^2}{c_1^2/\omega^2}=\omega^2 .$$

The numerator is at least $c_1^2$ and the positive denominator at most $c_1^2/\omega^2$. Equality requires $c_i=0$ for $i>1$, so the best normal is $n=Mu_1$. For this normal, $n\cdot(R-R_s)$ is the unstable normal coordinate $\xi$, with $\ddot\xi=\omega^2\xi$. A trajectory that leaves $\xi=0$ forward does not return while the quadratic expansion holds. Farther out it can be reflected and come back before it loses its energy; harmonic transition-state theory neglects such returns, and so do the rates and ratios below.

The transition-state rate is therefore

$$k=\frac{\omega}{2\pi}\sqrt{\frac{\det K_0}{|\det K_s|}}\;e^{-\Delta E/k_BT},\qquad \boxed{\frac{k_H}{k_D}=\frac{\omega_H}{\omega_D}} .$$

The determinants and the barrier contain no mass, so they cancel, and the ratio does not depend on temperature.

This agrees with the usual product of frequencies. The squared frequencies multiply to $\det K_0/\det M$ at the minimum and, with $\omega^2$ included, to $|\det K_s|/\det M$ at the saddle. Hence

$$\frac{\prod_{i=1}^{N}\omega_{0,i}}{\prod_{i=2}^{N}\omega_{s,i}}=\omega\sqrt{\frac{\det K_0}{|\det K_s|}} .$$

The real modes do shift with isotope, but their shifts combine to leave the factor $\omega$.

The choice of plane matters. If $n$ points along a hydrogen coordinate $x$, then $g=1/[m\,(-K_s^{-1})_{xx}]$, and the flux ratio is $\sqrt r$ whatever the other atoms do. Unless this plane happens to be the best one, that is a ratio of two overestimates, which need not be too large by the same factor.

## (c) The range of the ratio

*Let $f$ be the fraction of the kinetic energy of the unstable mode carried by hydrogen. Bound $\omega_H/\omega_D$ and find when each limit is reached.*

**Solution.** For any vector $u=\sum_ib_iu_i$,

$$-u\cdot K_su=\omega^2b_1^2-\sum_{i>1}\lambda_ib_i^2\le\omega^2\sum_ib_i^2=\omega^2\,u\cdot Mu ,$$

so $\omega^2$ is the maximum of $-u\cdot K_su/u\cdot Mu$. A mode of one isotope can thus serve as a trial vector for the other.

Normalize the hydrogen mode by $u_H\cdot M_Hu_H=1$. Its hydrogen part contributes $f_H$, which grows by the factor $r$ on substitution, so $u_H\cdot M_Du_H=1+(r-1)f_H$. In the same way $u_D\cdot M_Hu_D=1-(1-1/r)f_D$. The two trial estimates are

$$\omega_D^2\ge\frac{\omega_H^2}{1+(r-1)f_H},\qquad \omega_H^2\ge\frac{\omega_D^2}{1-(1-1/r)f_D},$$

and together

$$\frac{1}{1-(1-1/r)f_D}\;\le\;\left(\frac{k_H}{k_D}\right)^2\le\;1+(r-1)f_H .$$

Since both fractions lie between 0 and 1,

$$1\le k_H/k_D\le\sqrt{m_D/m_H}.$$

If the ratio equals $\sqrt r$, the right-hand bound forces $f_H=1$: hydrogen alone moves. Conversely, if $f_H=1$, then $M_Du_H=rM_Hu_H$, so $u_H$ also solves the deuterium problem with $\omega_D^2=\omega_H^2/r$, and the ratio is $\sqrt r$. At the other end, ratio 1 forces $f_D=0$, and $f_D=0$ makes the mode blind to the substitution.

With atomic masses 1.00783 u and 2.01410 u the upper limit is 1.4137. Root two, 1.4142, is its value for a mass ratio of exactly two.

## (d) Between the limits

*Relate the ratio to $f$ for any mode. Apply the result to an O–H group that crosses a barrier as a unit.*

**Solution.** Let the hydrogen mass $m$ vary continuously and let $P$ select the hydrogen coordinates, so that $dM/dm=P$. Differentiate $K_su=-\omega^2Mu$ and multiply from the left by $u$. The terms with $du/dm$ cancel because $u$ solves the equation and the matrices are symmetric. With $u\cdot Mu=1$ there remains

$$0=-\frac{d\omega^2}{dm}-\omega^2\,u\cdot Pu,\qquad u\cdot Pu=\frac fm .$$

Hence $d\ln\omega/d\ln m=-f/2$, and

$$\ln\frac{k_H}{k_D}=\frac12\int_{m_H}^{m_D}f(m)\,\frac{dm}{m}.$$

In a rigid O–H group both atoms move equally, so $f=m/(m+m_O)$ and

$$\frac{k_H}{k_D}=\sqrt{\frac{m_O+m_D}{m_O+m_H}}=1.029\qquad(m_O=15.999\ \text{u}).$$

Now let the bond be a spring $a=3500$ eV/nm² and let the oxygen feel a downward curvature $b=500$ eV/nm². For displacements $h$ of hydrogen and $o$ of oxygen, the hydrogen row of the mode equation reads $a(h-o)=-m\omega^2h$, so $h=o/(1+m\omega^2/a)$. Hydrogen moves less than oxygen, $f$ falls below its rigid value, and the ratio falls too: diagonalization gives $f_H=0.058$ and a ratio of 1.0285, against 1.0292 for the rigid group.

## (e) A proton between two oxygens

*Hydrogen at $(x,y,z)$ passes between two oxygens with axial displacements $d_1,d_2$. Let $q=x-(d_1+d_2)/2$, $Q=d_2-d_1$ and*

$$V=V_0\Big(1-\frac{q^2}{q_0^2}\Big)^2+cQ(q_0^2-q^2)+\frac{k_c}{2}(d_1^2+d_2^2)+\frac{k_t(q)}{2}(y^2+z^2),$$

*with $V_0=0.70$ eV, $q_0=0.040$ nm, $c=12500$ eV/nm³, $k_c=2000$ eV/nm². The transverse stiffness is $k_t=[300+300(1-q^2/q_0^2)^2]$ eV/nm². Find the barrier, the unstable mode and the isotope ratio.*

**Solution.** With $\bar d=(d_1+d_2)/2$, the cage energy is $k_c\bar d^2+k_cQ^2/4$. Stationarity gives $\bar d=y=z=0$ and

$$Q=-\frac{2c(q_0^2-q^2)}{k_c},\qquad -\frac{4V_0q}{q_0^4}(q_0^2-q^2)-2cQq=0 .$$

The minima are $q=\pm q_0$, $Q=0$, $V=0$. The saddle is $q=0$ with $Q=-2(12500)(0.0016)/2000=-0.020$ nm: the oxygens approach each other. The barrier is

$$\Delta E=V_0-\frac{c^2q_0^4}{k_c}=0.70-\frac{20^2}{2000}=0.50\ \text{eV}.$$

The curvature along $q$ at the saddle is

$$\kappa=-\frac{4V_0}{q_0^2}-2cQ=-1750+500=-1250\ \text{eV/nm}^2 .$$

There $q$ and $Q$ decouple, since their mixed derivative is $-2cq=0$. In the unstable mode $d_1=d_2=d$, and

$$\kappa(x-d)=-m\omega^2x,\qquad -\tfrac12\kappa(x-d)+k_cd=-m_O\omega^2d .$$

Substituting the first equation into the second gives the oxygen recoil

$$\frac dx=-\frac{m\omega^2}{2(k_c+m_O\omega^2)}\equiv-\delta,\qquad m\omega^2=|\kappa|(1+\delta).$$

For hydrogen the solution is $\delta_H=0.0287$ and $\omega_H=350.9\times10^{12}$ rad/s. The kinetic share is

$$f_H=\frac{m_H}{m_H+2m_O\delta_H^2}=\frac{1.0078}{1.0078+0.0264}=0.9745 .$$

For deuterium $\omega_D=251.1\times10^{12}$ rad/s and $f_D=0.9575$; the recoil equations give $\delta_D=0.0528$. Therefore

$$\frac{k_H}{k_D}=\sqrt{r\,\frac{1+\delta_H}{1+\delta_D}}=\sqrt{1.998\times\frac{1.0287}{1.0528}}=1.397 .$$

The heavier isotope drives a larger recoil, and this lowers the ratio from 1.414. The bounds of (c) give 1.385 and 1.405. Clamping the oxygens restores 1.4137.

The full product of frequencies shows the cancellation. In units of $10^{12}$ rad/s, hydrogen has

$$\frac{92.29\times108.14\times169.47^2\times591.22}{108.28\times109.82\times239.67^2}=248.1 ,$$

so the prefactor is $248.1/2\pi=39.5$ in units of $10^{12}$ s⁻¹. For deuterium it is 28.3, again a ratio of 1.397. At 600 K the harmonic transition-state rates are $2.49\times10^9$ and $1.78\times10^9$ s⁻¹.

The fixed plane $x=0$ would overestimate the harmonic rates by factors of 1.189 for hydrogen and 1.175 for deuterium. Their quotient is what raises 1.397 to the misleading 1.414.

## (f) How far the classical ratio can be trusted

*Estimate the quantum corrections at 600 K and the temperature at which they become small.*

**Solution.** A bound mode has quantum partition function $1/(2\sinh h)$, with $h=\hbar\omega_i/2k_BT$, where the classical one is $1/(2h)$. The rate is therefore multiplied by $\sinh h/h$ for each mode at the minimum and divided by it for each real mode at the saddle. The factors at 600 K are 3.94 for H and 2.26 for D, which raise the ratio to 2.44.

For tunnelling, take as input the transmission of an inverted parabola, $1/(1+e^{-2\pi\epsilon})$, with $\epsilon$ the energy from the top in units of $\hbar\omega$. With $u=\hbar\omega/k_BT$ and $y=e^{-2\pi\epsilon}$, its thermal average relative to the classical step is

$$\int_{-\infty}^{\infty}\frac{u\,e^{-u\epsilon}}{1+e^{-2\pi\epsilon}}\,d\epsilon=\frac{u}{2\pi}\int_0^\infty\frac{y^{u/2\pi-1}}{1+y}\,dy=\frac{u/2}{\sin(u/2)},\qquad u<2\pi .$$

The factors are 2.83 for H and 1.60 for D, and the ratio becomes 4.3. This is an estimate, since the real barrier is a parabola only near its top. The formula diverges at $u=2\pi$, which means 427 K for H and 305 K for D; at room temperature it cannot be used for either.

At high temperature $\sinh h/h\approx1+h^2/6$ and the tunnelling factor tends to $1+u^2/24$. The squared frequencies then add up to a trace:

$$\frac{k^{\rm qu}}{k^{\rm cl}}\approx1+\frac{\hbar^2}{24(k_BT)^2}\,\mathrm{Tr}\,[M^{-1}(K_0-K_s)] .$$

Terms common to both isotopes, such as those of the oxygens, cancel in the ratio. The hydrogen terms remain, so the excess of the ratio over its classical value falls as $T^{-2}$. Solving with the full factors, the excess has dropped to 10% of the classical ratio only at about 2200 K.

Anharmonicity changes the classical flux little here. Integrating the flux through the best plane numerically over the full potential at 600 K gives values 2.7% above the harmonic ones for both isotopes and leaves their ratio practically unchanged. Recrossing of the plane and anharmonic quantum effects are not included in this check. Recrossing can be strong in this model: an atom that has just crossed can swing back before it has passed its energy to the other modes. The true classical rates can then lie well below the flux. The bounds of (c) were derived for the harmonic flux and need not hold for the ratio of the true rates. In classical trajectories started on the best plane at 600 K, hydrogen returns more often than deuterium (about 20% against about 10% within 30 fs). With friction on the oxygens this pulls the classical ratio from 1.40 down to about 1 or slightly below, by an amount that depends on the damping.

**Beside a real film.** The parameters are round numbers chosen to illustrate a proton transfer between two oxygens, and 600 K is an example temperature. The model's O–H stretch, $591\times10^{12}$ rad/s or about 3100 cm⁻¹, is a harmonic value; the anharmonicity of the double well lowers the quantum fundamental to roughly 2700 cm⁻¹, which still lies in the rough range of hydrogen-bonded O–H groups. The barrier of 0.5 eV is one plausible value; a disordered film has a spread of barriers and oxygen distances. Transfer within one oxygen pair does not by itself carry hydrogen through the film, and other steps, such as the motion of a whole O–H group, have their own ratios. The assumption of classical nuclei fails badly: in this model, lifting it moves the estimated transition-state ratio at 600 K from 1.40 to about 4, both values without recrossing. A ratio above 1.414 therefore signals a breakdown of the classical harmonic transition-state description of a single jump, while a ratio below it does not prove that description right.

Numbers in the example were calculated in double precision.
